# Spin Purification for Two Electrons in Two Vacancy Orbitals, part 2

We seek the singlet–triplet gap of two electrons on two vacancies. The orbitals $a,b$ are real and normalized, with overlap $s=\langle a|b\rangle$. The mixed-spin determinant $M=|a\!\uparrow b\!\downarrow|$ has energy $E_M$ and triplet weight $w$; the triplet determinant $T=|a\!\uparrow b\!\uparrow|$ has energy $E_T$. Removing the triplet part of $M$ gives the purified singlet energy

$$E_S=\frac{E_M-wE_T}{1-w},\qquad w=\frac{\langle S^2\rangle_M}{2}=\frac{1-s^2}{2}. \tag{1}$$

For orthogonal orbitals,

$$E_S=2E_M-E_T. \tag{2}$$

The gap $\Delta=E_S-E_T$, negative when the singlet is lower, is

$$\Delta=\frac{E_M-wE_T-(1-w)E_T}{1-w}=\frac{E_M-E_T}{1-w}=\frac{2(E_M-E_T)}{2-\langle S^2\rangle_M}. \tag{3}$$

Spin is in units of $\hbar$, and formulas are in Hartree atomic units.

The Hamiltonian is $H=h(1)+h(2)+g(1,2)$, and $(pq|rt)$ is the integral of $g$ between the products $pq$ and $rt$. With $J=(aa|bb)$ and $D$ the expectation value of $H$ in $a(1)b(2)$, for any $s$

$$E_M=D=h_{aa}+h_{bb}+J. \tag{9}$$

For $s=0$, with $K=(ab|ab)\ge0$,

$$E_T=E_M-K,\qquad E_S=E_M+K,\qquad \Delta=2K. \tag{10}$$

If a separately optimized triplet with energy $E_T+\delta$ is used instead, the inferred singlet energy and gap are

$$E_S'=\frac{E_M-w(E_T+\delta)}{1-w}=E_S-\frac{w\delta}{1-w}, \tag{11}$$

$$\Delta'=\Delta-\frac{w\delta}{1-w}-\delta=\Delta-\frac{\delta}{1-w}. \tag{12}$$

Below, $a_0,b_0$ are orthogonal site orbitals on equivalent vacancies, related by reflection. From here on, $J=(a_0a_0|b_0b_0)$, $K=(a_0b_0|a_0b_0)$ and $U=(a_0a_0|a_0a_0)$. The covalent and ionic singlet functions are

$$C=\frac{a_0b_0+b_0a_0}{\sqrt2},\qquad I=\frac{a_0a_0+b_0b_0}{\sqrt2},$$

where the first orbital in each product belongs to electron 1. Their energies are $E_C$ and $E_I$, with ionic cost $Q=E_I-E_C=U-J$. The transfer element is $t=h_{a_0b_0}+(a_0a_0|a_0b_0)$, and $\langle C|H|I\rangle=2t$. The triplet of $a_0,b_0$ lies at $E_C-2K$. With $E_C$ as zero of the matrix, mixing gives

$$\begin{pmatrix}0&2t\\2t&Q\end{pmatrix},\qquad E_-=E_C+\frac Q2-\sqrt{\frac{Q^2}{4}+4t^2}. \tag{13}$$

The closed-core and polarized-core errors in the final output come from a separate test of (1), with four electrons and a random spin-free Hamiltonian.

### How overlapping orbitals include ionic mixing

Now let the orbitals of the mixed determinant lean toward each other:

$$a=a_0\cos\eta+b_0\sin\eta,\qquad b=a_0\sin\eta+b_0\cos\eta.$$

Their overlap is $s=2\sin\eta\cos\eta=\sin2\eta$. Expanding the product,

$$ab=\tfrac s2(a_0a_0+b_0b_0)+\cos^2\!\eta\;a_0b_0+\sin^2\!\eta\;b_0a_0.$$

Adding the product with the electrons exchanged gives

$$ab+ba=s(a_0a_0+b_0b_0)+(a_0b_0+b_0a_0)=\sqrt2\,(C+sI). \tag{15}$$

The overlap is thus the amplitude of the ionic function relative to the covalent one. The purified singlet energy within this family is

$$E_S(s)=\frac{E_C+4ts+s^2E_I}{1+s^2}. \tag{16}$$

The antisymmetric combination is $(\cos^2\eta-\sin^2\eta)(a_0b_0-b_0a_0)$, so after normalization the triplet does not change with $\eta$.

A broken-symmetry calculation minimizes $E_M$, not $E_S$. Using the weights $(1\pm s^2)/2$,

$$E_M(s)=\tfrac12(E_C+4ts+s^2E_I)+\tfrac12(1-s^2)E_T
=\tfrac12(E_C+E_T)+2ts+\tfrac12Gs^2,$$

with

$$G=E_I-E_T=Q+2K.$$

For $G>0$ the stationary point and the gap of the mixed determinant there are

$$s_*=-\frac{2t}{G},\qquad E_M(s_*)-E_T=K-\frac{2t^2}{G}. \tag{17}$$

Here $\tfrac12(E_C-E_T)=K$ was used. The point is a genuine broken-symmetry minimum of this family when $2|t|<G$. Otherwise the minimum lies at $|s|=1$, where both electrons share one orbital.

Purification divides (17) by $1-w=(1+s_*^2)/2$. For small overlap it nearly doubles the gap. Using the factor two of the orthogonal formula for overlapping orbitals gives instead

$$2(E_M-E_T)=2(1-w)\Delta=(1+s^2)\Delta. \tag{18}$$

The relative excess over the purified gap is $s^2$.

### Two vacancies in a hafnia-like oxide

Consider two oxygen vacancies, each represented by a smeared charge $Z=2$ and each holding one electron. The sites $\mathbf R_1$ and $\mathbf R_2$ are 0.60 nm apart. In atomic units

$$h=-\frac{\nabla^2}{2m}-\frac Z\varepsilon\sum_{i=1}^{2}\frac{\operatorname{erf}(|\mathbf r-\mathbf R_i|/\lambda)}{|\mathbf r-\mathbf R_i|},\qquad g=\frac1{\varepsilon r_{12}}.$$

The rough parameters are $\varepsilon=4$ for the electronic permittivity, $m=1$ electron mass and a smearing length $\lambda=0.08$ nm. The constant repulsion between the two vacancy charges is omitted; it cancels in every gap. Each site carries six spherical Gaussians, with exponents forming a geometric series from 0.015 bohr$^{-2}$ with ratio 2.2.

For one isolated vacancy the basis gives a level of $-2.497$ eV, and a radial grid agrees within 0.2 meV. The repulsion of two electrons in that orbital is 1.550 eV in the basis and 1.549 eV on the grid. These comparisons test the one-centre integrals and the radial flexibility of the basis on one site. They do not test the description of the region between two sites.

### Orthogonal site orbitals

The isolated-site orbitals overlap by 0.146. Symmetric orthogonalization produces $a_0$ and $b_0$. Their determinants have

$$E_M=-6.75412\ \text{eV},\qquad E_T=-6.75830\ \text{eV}.$$

Five decimals are kept because the gaps are small differences, not because the model has that accuracy. Formula (2) gives

$$E_S=2(-6.75412)-(-6.75830)=-6.7499\ \text{eV}.$$

Projecting the determinant onto its singlet part gives the same energy. The gap is $2K=2\times4.17=8.3$ meV, with the triplet below, as (10) demands.

This is not the lowest singlet. The transfer element is $t=-0.1741$ eV and the ionic cost is $Q=0.9739$ eV. Equation (13) gives

$$E_--E_C=0.4870-\sqrt{0.4870^2+4(0.1741)^2}=-0.112\ \text{eV}.$$

The mixed singlet lies 103 meV below the triplet. Ionic mixing has reversed the order of the spin states.

The broken-symmetry estimate (17) can be made from the same numbers. With $G=0.9739+2(0.00417)=0.982$ eV,

$$s_*=\frac{2(0.1741)}{0.982}=0.355,$$

$$E_M-E_T=4.2-\frac{2(174.1)^2}{982}=-57.5\ \text{meV}.$$

Dividing by $(1+0.355^2)/2=0.563$ yields $-102$ meV, about 1 meV short of the two-state optimum. The small loss arises because the overlap was chosen to minimize $E_M$, while the optimum of (16) minimizes $E_S$.

### Optimized broken-symmetry orbitals

In the full basis the two orbitals are optimized in turn. For fixed $b$, equation (9) has the form

$$E_M=h_{bb}+\langle a|h+J_b|a\rangle,$$

where $J_b$ is the repulsion from the density $b^2$. The best $a$ is the lowest eigenvector of $h+J_b$. Exchanging the roles of $a$ and $b$ gives the next step. No step raises $E_M$, although this alone does not prove that the final minimum is global.

The result has $s=0.3616$, close to the two-orbital estimate. Therefore

$$\langle S^2\rangle_M=1-0.3616^2=0.869,\qquad w=0.4346.$$

The energies are $E_M=-6.81738$ eV and, for the same orbitals, $E_T=-6.75752$ eV. Equation (3) gives

$$\Delta=\frac{-6.81738+6.75752}{1-0.4346}=\frac{-0.05986}{0.5654}=-0.1059\ \text{eV}.$$

The purified energy is $E_S=-6.7575-0.1059=-6.8634$ eV. Explicit projection again gives the same value.

Taking $w=1/2$ would give a gap of $-119.7$ meV. The excess over $-105.9$ meV is 13%, equal to $s^2$ as predicted by (18). The corresponding singlet energy, $-6.8772$ eV, lies 11 meV below the lowest singlet obtained by full configuration interaction in the same basis, $-6.8658$ eV. No normalized singlet in that basis can have such an energy, so the value breaks the variational bound of the basis.

Replacing $E_T$ by the relaxed triplet energy, $-6.75943$ eV, means $\delta=-1.91$ meV. Equation (11) raises the inferred singlet by

$$\frac{0.4346}{0.5654}\times1.91=1.5\ \text{meV},$$

and (12) changes the gap from $-105.9$ to $-102.5$ meV. Here the shift is modest, but it is larger than the difference between the purified and full-configuration-interaction gaps in this basis.

### Comparison at three separations

Full configuration interaction is the reference for the stated Hamiltonian and finite basis. It is not a calculation of atomic hafnia. All other parameters are fixed while the separation changes. Gaps are in meV.

| Separation | Unpurified | Purified | With $w=1/2$ | Full CI |
|---|---:|---:|---:|---:|
| 0.60 nm | −59.9 | −105.9 | −119.7 | −106.4 |
| 0.70 nm | −18.6 | −35.8 | −37.2 | −35.8 |
| 0.80 nm | −5.5 | −10.9 | −11.0 | −10.9 |

The overlaps are 0.362, 0.199 and 0.108. As they fall, the result with $w=1/2$ approaches the purified one, following the factor $1+s^2$. The unpurified gap approaches half the purified gap, so increasing the separation does not cure spin contamination.

The agreement at 0.60 nm partly reflects cancellation. The purified singlet lies 2.4 meV above its reference and the same-orbital triplet 1.9 meV above its own. The gap retains the 0.5 meV difference. At all three separations, such close agreement belongs to this small basis; with angular functions added, the error at 0.60 nm can reach several meV. Formula (1) removes the triplet component; it does not supply all missing correlation.

### Size of the neglected effects

Each change below starts from the 0.60 nm reference gap of $-106$ meV and keeps the other settings fixed.

- Adding three spherical Gaussians midway between the vacancies gives $-118$ meV. The original basis therefore misses at least part of the bonding region. This change of 11% is not a bound on the basis error, because functions of p and d type remain absent.
- Reducing the mass to 0.8 electron masses gives $-224$ meV.
- Screening the electron repulsion with permittivity 20, while leaving the vacancy attraction at permittivity 4, gives $-248$ meV. This deliberately unequal treatment measures sensitivity to lattice screening; it is neither a relaxed-lattice calculation nor a bound.
- A field of 1 MV/cm along the pair changes the gap by 0.4 meV.

At 358 K the thermal energy is 30.9 meV. For a singlet and three triplet states separated by $|\Delta|=106$ meV, the triplet population is

$$P_T=\frac{3e^{-106.4/30.9}}{1+3e^{-106.4/30.9}}\approx0.09.$$

A ground-state singlet calculation thus omits a thermal triplet fraction of about 9% for the gap found in this basis. The fraction depends exponentially on the gap: the value of $-118$ meV obtained with the added midpoint functions gives about 6%.

Removing one electron costs 3.03 eV. After removal the vacancies and the remaining electron have net charge $q=3$. Treating them as a point charge in a field $F$, the potential outside is $-q/(\varepsilon x)-Fx$. Its maximum is at $x=\sqrt{q/(\varepsilon F)}$ and lies $2\sqrt{qF/\varepsilon}$ below the zero-field edge, here 0.66 eV. For a triangular barrier of height $W$ without that lowering, the semiclassical tunnelling exponent is

$$2\int_0^{W/F}\!\sqrt{2m(W-Fx)}\,dx=\frac{4\sqrt{2m}\,W^{3/2}}{3F}\approx360.$$

Reducing $W$ from 3.03 to 2.37 eV in this expression scales the exponent by $(2.37/3.03)^{3/2}=0.69$, to roughly 250. Direct escape by tunnelling is negligible at this field within either estimate. Trap-assisted transport is outside the model.

### Relation to a memory oxide

The permittivities 4 and 20 are rough electronic and static values for hafnia. The separation of 0.60 nm describes a close vacancy pair: at a density of $10^{20}$ cm$^{-3}$, evenly spaced vacancies would be about $(10^{20})^{-1/3}$ cm, or 2.2 nm, apart, and randomly placed ones would have their nearest neighbour at 1.2 nm on average. The free-electron mass is a strong simplification, since it replaces the band structure of the oxide by a single parameter. In the real oxide, vacancy electrons also occupy directional states on neighbouring hafnium atoms, and the lattice responds to their charge. The mass and screening trials each change the gap by more than a factor of two. The calculated $-0.11$ eV is consequently an illustration of spin purification in this regime, not a prediction for a device. Explicit lattice relaxation, disorder and spin–orbit coupling require an atomistic treatment.

Within the present model, leaving the triplet component in loses 44% of the reference gap at 0.60 nm. In this basis, purification with the correct $w$ reduces the error to 0.5 meV, helped by the cancellation noted above. The changes caused by basis, mass and screening are far larger than this residual, so purification alone does not make the gap reliable. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Inputs: charge 2 e, permittivity 4, mass 1 m_e
Smearing 0.08 nm, separation 0.6 nm
One-site level, Gaussian basis: -2.4967 eV
One-site level, radial grid: -2.4968 eV
One-site repulsion, Gaussian basis: 1.5499 eV
One-site repulsion, radial grid: 1.5490 eV
Raw site-orbital overlap: 0.1463
Orthogonalized orbitals:
  E_M: -6.75412 eV
  E_T: -6.75830 eV
  E_S by projection: -6.74995 eV
  2 E_M - E_T: -6.74995 eV
  Coulomb integral J: 0.5890 eV
  exchange integral K: 4.174 meV
  transfer element t: -0.1741 eV
  ionic minus covalent energy: 0.9739 eV
  singlet after ionic mixing: -6.86158 eV
  its gap to E_T: -103.29 meV
Broken-symmetry orbitals:
  overlap s: 0.36161
  <S^2> of mixed determinant: 0.86923
  triplet weight w: 0.43462
  E_M: -6.81738 eV
  E_T, same orbitals: -6.75752 eV
  E_S by formula: -6.86339 eV
  E_S by projection: -6.86339 eV
  E_S wrongly using w=1/2: -6.87724 eV
  E_T, relaxed: -6.75943 eV
  E_S inferred with relaxed E_T: -6.86192 eV
Full CI singlet: -6.86582 eV
Full CI triplet: -6.75945 eV
Gaps to triplet in meV: unpurified, purified, w=1/2, full CI
  0.60 nm, s=0.3616: -59.86, -105.87, -119.72, -106.37
  0.70 nm, s=0.1990: -18.59, -35.75, -37.17, -35.75
  0.80 nm, s=0.1077: -5.50, -10.88, -11.01, -10.89
Closed-core formula error: 2.2e-16 (model units)
Polarized-core formula error: 0.1886 (model units)
Full CI gap after a change of model:
  bond-centre functions added: -117.73 meV
  mass 0.8 m_e: -224.18 meV
  repulsion screened by 20: -247.98 meV
  field 1 MV/cm: -106.80 meV
Thermal energy at 358 K: 30.85 meV
Thermal triplet population: 0.0871
Energy to remove one electron: 3.028 eV
Field lowering of escape barrier: 0.657 eV
Triangular-barrier tunnelling exponent: 359.9
```
